Faddeev–Popov ghosts in QED and the black-body free energy

## First derivation: gauge fixing and its determinant

At 6000 K the four components of the electromagnetic potential, counted in Lorenz gauge as four massless modes, have a free energy density of −2.2218 × 10⁻¹⁴ hartree/bohr³. Black-body radiation at the same temperature has −1.1109 × 10⁻¹⁴ hartree/bohr³, half as much. The difference, +1.1109 × 10⁻¹⁴ hartree/bohr³, is the contribution of the Faddeev–Popov ghosts. In QED with a linear gauge condition these ghosts have no vertex with photons or electrons, yet in Lorenz gauge the free energy without them is wrong by a factor of two. Both facts follow from one determinant, which does not depend on the fields but in Lorenz gauge does depend on the temperature. How much the ghosts contribute depends on the gauge, as the second half shows.

The derivation uses ħ = c = k_B = 1. Thermal equilibrium at temperature T is described in Euclidean time τ with period β = 1/T. The index μ runs over τ and the three space directions, and repeated indices are summed. The action is

S = ∫d⁴x [¼ F_μν F_μν + ψ̄(γ_μ D_μ + m)ψ],

F_μν = ∂_μ A_ν − ∂_ν A_μ,  D_μ = ∂_μ − ieA_μ.

A gauge transformation with real function α(x) is

A_μ → A_μ^α = A_μ + ∂_μ α,  ψ → e^{ieα}ψ,  ψ̄ → e^{−ieα}ψ̄.

F is unchanged because derivatives commute. For the electron,

D_μψ → (∂_μ − ieA_μ − ie∂_μα)(e^{ieα}ψ) = e^{ieα}(∂_μψ + ie∂_μα ψ − ieA_μψ − ie∂_μα ψ) = e^{ieα}D_μψ,

and the phase cancels against that of ψ̄. The integration measure is also invariant: A is shifted by a function independent of A, and the phases of Dψ and Dψ̄ cancel.

The function α is taken periodic in τ, so that A stays periodic and ψ keeps its boundary condition. A constant α does not move A and is left out. A function that winds, α(β) = α(0) + 2πn/e, is also compatible with the boundary conditions, but up to a periodic α it acts on A as a shift of the constant part of A_τ. Modes of zero wavevector are set aside here; the effect of the constant space components on the free energy density is estimated in the second half.

Since S is constant along each gauge orbit, the integral over A contains the volume of the orbit, Vol = ∫Dα, as a factor. The partition function is defined with this factor removed:

Z = (1/Vol) ∫DA Dψ̄ Dψ e^{−S}.

To carry out the division, choose a linear gauge condition

G[A] = L_μ A_μ − w(x) = 0,

where the L_μ are fixed real linear operators and w is a given function. Lorenz gauge has L_μ = ∂_μ, and Coulomb gauge has the space derivatives alone. On the transformed field,

G[A^α] = (L_μ A_μ − w) + Mα,  M = L_μ ∂_μ.

M is the Faddeev–Popov operator. If it is invertible on the periodic α, with the constant left out, each orbit of these α meets the condition once. Changing the integration variable from α to y = Mα + L_μA_μ − w, with Dα = Dy/|Det M|, gives

∫Dα δ(G[A^α]) = 1/|Det M|,  or  1 = |Det M| ∫Dα δ(G[A^α]).

Insert this 1 in Z and rename the transformed fields A^α, ψ^α as A, ψ. Neither the action nor the measure changes, so the integrand no longer contains α and ∫Dα cancels Vol:

Z = |Det M| ∫DA Dψ̄ Dψ δ(L_μA_μ − w) e^{−S}.  (1)

M = L_μ∂_μ contains neither A nor ψ, which is why its determinant stands in front of the integral. This used linearity. For the condition ∂_μA_μ + (g/2)A_μA_μ = 0, a small α changes the left side by

∂²α + gA_μ∂_μα,

so that M = ∂² + gA_μ∂_μ depends on A and its determinant must stay under the integral.

A periodic lattice of 4 × 3 × 3 × 3 sites shows the difference. The constant α is removed by setting α = 0 at one site and dropping the condition at that site. With −∂_μA_μ as the linear part, ln|Det M| is 211.173295 for two different random fields when g = 0. With g = 0.3 it is 211.173295 at zero field and 207.004849 in a uniform field of unit size along the first direction. The two random fields happen to give nearly equal values, 212.660572 and 212.661161. I have no derivation that would make them close, and conjecture that this is an accident of the two samples. Their Jacobian matrices do differ, which was tested, as was the shift in the uniform field.

The left side of (1) does not depend on w. It may therefore be averaged over w with a Gaussian of total weight one,

∏ (2πξ)^{−1/2} ∫Dw exp(−∫w²/2ξ) = 1,

with one factor per mode of w. The delta function sets w = L_μA_μ, and

Z = |Det M| ∏ (2πξ)^{−1/2} ∫DA Dψ̄ Dψ exp[−S − (1/2ξ)∫(L_μA_μ)²].  (2)

The determinant can be written as an integral over anticommuting fields. For a single pair, with ∫dc c = 1 and ∫dc 1 = 0,

∫dc̄ dc e^{−c̄mc} = ∫dc̄ dc (1 − m c̄c) = m ∫dc̄ dc c c̄ = m.

For many pairs, expanding the exponential leaves products with one element of M from each row and column. Reordering the anticommuting factors gives each product the sign of its permutation, and the sum is the determinant:

Det M = ∫Dc̄ Dc exp(−∫c̄Mc).

The constant sign or phase that separates Det M from |Det M| cancels in expectation values; Z itself needs the absolute value. The ghost action c̄L_μ∂_μc has no term with A or ψ. In the expectation value of any function of A and ψ, the same constant Det M multiplies numerator and denominator and cancels. This is the decoupling of ghosts, and it holds with the electron interaction included. In Z itself there is no denominator to cancel it. M acts on functions periodic in β, so when it contains a time derivative, as in Lorenz gauge, its eigenvalues depend on T.

To find the free energy at zeroth order in e, drop the electrons and take L_μ translation invariant. Divide β into N steps ε, with β = Nε. On a wave with wavevector **k** and frequency ω_n = 2πn/β, the gradient becomes multiplication by

q_τ = (e^{iω_nε} − 1)/ε,  q_j = ik_j,

|q|² = (4/ε²) sin²(ω_nε/2) + k².

The operator L_μ becomes multiplication by l_μ, and M becomes l·q = Σ l_μq_μ. In Lorenz gauge the derivatives in L_μ are taken, up to sign, as adjoints of those in q, so that |l·q| = |q|² at any time step. The field term is

¼ Σ |q_μA_ν − q_νA_μ|² = ½(|q|²|A|² − |q†A|²) = ½ A†KA,  K = |q|²·1 − qq†.

In the first step, the squared terms give 2|q|²|A|² and the cross terms −2|q†A|², all times ¼. Kq = 0 expresses gauge invariance: without gauge fixing one direction has no Gaussian weight. The gauge-fixing term adds |l·A|²/2ξ, so the complete matrix is

D = |q|²·1 − qq† + l†l/ξ,

where l is a row and l† a column.

For its determinant take an orthonormal basis whose first vector is q/|q|. There K is diagonal with entries 0, |q|², |q|², |q|². Let v_a be the components of l† in this basis. The first satisfies |v₀|² = |l·q|²/|q|². The entries of D are K_ab + v_a v_b*/ξ. From each row a = 1, 2, 3 subtract v_a/v₀ times the first row:

v_a v_b*/ξ − (v_a/v₀) v₀ v_b*/ξ = 0.

The gauge term disappears from these rows, which keep the entry |q|² on the diagonal. The matrix is then triangular, and

det D = (|v₀|²/ξ)|q|⁶ = |q|⁴ |l·q|²/ξ.  (3)

Modes at opposite momenta are complex conjugates, since A is real. A pair of them has the Gaussian weight exp(−A†DA) and gives 1/det D, which is (det D)^{−1/2} for each momentum. Factors of 2π that do not depend on β, ξ or l are dropped. The contribution of one momentum to (2) is

|l·q| · ξ^{−1/2} · [|q|⁴|l·q|²/ξ]^{−1/2} = 1/|q|².  (4)

Both l and ξ have gone. A single real massless field contributes |q|⁻¹, so (4) is the weight of two such fields.

As an example take q = ip with **k** = (1, 2, 2), frequency 4 and ξ = 2, so that p² = 25. In Lorenz gauge |l·q| = 25 and det D = 625 · 625/2 = 195312.5. In Coulomb gauge |l·q| = 1 + 4 + 4 = 9 and det D = 625 · 81/2 = 25312.5. In the axial gauge A_z = w, |l·q| = 2 and det D = 625 · 4/2 = 1250. The combination |l·q|/√(ξ det D) is 0.04 = 1/25 in all three. The axial condition fails at k_z = 0, where l·q vanishes and M has no inverse.

It remains to multiply over frequencies. Define θ by 2 sinh(θ/2) = εk, and let z_n = e^{2πin/N}. Then

ε²|q|² = 4 sin²(πn/N) + 4 sinh²(θ/2) = 2 cosh θ − 2 cos(2πn/N) = e^θ(1 − e^{−θ}z_n)(1 − e^{−θ}z_n*).

The z_n are the N roots of z^N = 1, hence ∏(1 − yz_n) = 1 − y^N and

∏_n ε²|q|² = e^{Nθ}(1 − e^{−Nθ})² = [2 sinh(Nθ/2)]².  (5)

The factors ε² are constants per time step. A constant C per step changes ln Z by N ln C = β(ln C)/ε, which shifts the free energy by an amount independent of T and belongs to the vacuum energy. As ε → 0 at fixed k, θ/ε → k and Nθ → βk. For βk = 1 the product is 1.084634 with 8 steps, 1.086066 with 32, and 1.086161 in the limit.

One real mode thus has Z = 1/[2 sinh(βk/2)] and free energy

−T ln Z = k/2 + T ln(1 − e^{−k/T}).

The first term is vacuum energy. Per unit volume there are d³k/(2π)³ wavevectors, so with x = k/T the thermal part is

f₁ = (T⁴/2π²) ∫₀^∞ dx x² ln(1 − e^{−x}) = −(T⁴/2π²) Σ_m (1/m)(2/m³) = −(T⁴/π²) Σ_m 1/m⁴.

The sum over m ≥ 1 follows from (5). Divide (5) by its factor with n = 0, which is ε²k², and by the k → 0 value of the remaining product, which is N². For large N, with y = βk/2, the square root of the result is

∏_m [1 + y²/(π²m²)] = sinh y / y.

The logarithm of the right side begins y²/6 + y⁴/120 − y⁴/72 = y²/6 − y⁴/180. On the left the y⁴ term is −(y⁴/2π⁴) Σ 1/m⁴. Hence Σ 1/m⁴ = π⁴/90. With c restored through ω = ck,

f₁ = −π²T⁴/(90c³),  f = 2f₁ = −π²T⁴/(45c³).  (6)

At 6000 K, T = 0.01900087 hartree and c = 137.035999 atomic units. The integral over x is −2.164646, so

f₁ = (0.01900087)⁴ (−2.164646)/(2π² · 137.035999³) = −5.5545 × 10⁻¹⁵ hartree/bohr³.

In Lorenz gauge (det D)^{−1/2} is proportional to |q|⁻⁴, four modes, and |l·q| = |q|² is the inverse weight of two. The fields give 4f₁ and the ghosts −2f₁, the numbers of the opening paragraph. The total is −0.3268 J/m³, in agreement with the value −4σT⁴/(3c) obtained from the Stefan–Boltzmann constant σ.

## Second derivation: states that obey Gauss's law

The symbols needed from the first half are these. T = 1/β is the temperature, **k** a wavevector of length k, and α a gauge function, with A → A + ∂α. The Faddeev–Popov operator of a linear gauge is M = L_μ∂_μ. At each momentum the gradient is multiplication by q and L by l, and D is the gauge-fixed field matrix, with det D = |q|⁴|l·q|²/ξ. Fields and ghosts together give 1/|q|², which led to the free energy density f = 2f₁ with f₁ = −π²T⁴/(90c³). The same f will now be obtained by counting quantum states, with no gauge-fixing term and no ghosts.

Take the free field in real time, again with c = 1, and describe it by the three space components A_j with A₀ = 0. The Lagrangian is ½∫(Ȧ² − B²), where B = ∇ × A. The momentum conjugate to A_j is Π_j = Ȧ_j, which is minus the electric field, and

H = ½ ∫d³x (Π² + B²).

Setting A₀ = 0 before varying the action loses one field equation, the one that comes from varying A₀. It is Gauss's law without charges, ∇·Π = 0, and it has to be imposed on the states:

∇·Π Ψ[A] = 0.

This condition has a direct meaning for the wave functional. With Π_j = −iδ/δA_j, a time-independent gauge transformation with small α changes Ψ by

δΨ = ∫ ∂_jα (δΨ/δA_j) = −∫ α ∂_j(δΨ/δA_j) = −i ∫ α ∇·Π Ψ.

Gauss's law therefore says that Ψ has the same value all along a gauge orbit. The condition is preserved in time: H is invariant under A → A + ∇α, so it commutes with ∇·Π, the generator of that shift.

In a periodic box of volume V, expand A in the real functions √(2/V) cos(**k**·x) and √(2/V) sin(**k**·x), one of each for every pair ±**k**. This amounts to one real vector amplitude **a** per wavevector. Split it into a part a_L along **k** and two parts a₁, a₂ perpendicular to **k**. The curl of **a** cos(**k**·x) is −**k** × **a** sin(**k**·x), so the magnetic energy contains only the perpendicular parts, and

H = Σ_k ½[Π_L² + Π₁² + Π₂² + k²(a₁² + a₂²)].

The divergence of the same function is −**k**·**a** sin(**k**·x), so Gauss's law becomes kΠ_L Ψ = 0. For k ≠ 0 this means Π_L Ψ = 0. Ψ does not depend on a_L, and the longitudinal part has a single state of zero energy.

Each transverse amplitude is an oscillator of frequency k. With b = (ka + iΠ)/√(2k), the commutator [a, Π] = i gives [b, b†] = 1 and ½(Π² + k²a²) = k(b†b + ½). The levels are k(n + ½), n = 0, 1, 2, …, and

Σ_n e^{−βk(n+½)} = e^{−βk/2}/(1 − e^{−βk}) = 1/[2 sinh(βk/2)].

Two polarizations give the square of this for each wavevector. That is what (4) and (5) gave as ε → 0, so the integral over **k** is the same and

f = 2f₁ = −π²T⁴/(45c³).

Here the number two is the number of directions perpendicular to **k**. No unphysical mode was introduced, so none had to be cancelled.

The role of Gauss's law can be seen by writing the trace for one longitudinal amplitude. Imposing the law is the same as averaging over gauge transformations, which shift a_L by an arbitrary amount s. With ⟨a|Π⟩ = e^{iΠa}/√(2π),

∫ds ⟨a + s| e^{−βΠ_L²/2} |a⟩ = ∫ds ∫(dΠ/2π) e^{iΠs} e^{−βΠ²/2} = ∫dΠ δ(Π) e^{−βΠ²/2} = 1.

The remaining integral over a is the volume of the orbit and is divided out. The result 1 is the single state found above. Without the average one would set s = 0 and obtain

∫(dΠ/2π) e^{−βΠ²/2} = (2πβ)^{−1/2}

per unit length of a. This is proportional to √T for every wavevector, however large k is. Its contribution to ln Z grows with the number of wavevectors admitted, so the free energy density would have no finite T⁴ law.

The shift s also shows why A_τ cannot be set to zero everywhere in the Euclidean integral. A periodic α changes ∫A_τ dτ over one period by α(β) − α(0) = 0, so this integral is the same at all points of an orbit. Where the integral is nonzero, a gauge function that removed A_τ would have to be non-periodic. If the integral also varies in space, this would leave the longitudinal field at τ = β displaced from its value at τ = 0. That displacement is s. In the language of the first half, the choice l = (1, 0, 0, 0) has l·q = q_τ, which vanishes at n = 0 for every **k**. M is then not invertible, and (1) does not apply.

The two derivations can be joined in a family of gauges,

λ∂_τA_τ + ∇·A = w,  0 ≤ λ ≤ 1,

with Lorenz gauge at λ = 1 and Coulomb gauge at λ = 0. On the time lattice the derivatives in the gauge condition are taken as adjoints of those in q, so that, up to an overall sign,

l·q = λ|q_τ|² + k².

For small time steps this is λ(ω_n² + k²/λ), the operator of a massless mode with frequency k/√λ in place of k. The thermal free energy density of such a mode follows from the substitution k = √λ k′, which turns d³k into λ^{3/2} d³k′:

∫d³k/(2π)³ T ln(1 − e^{−k/(√λ T)}) = λ^{3/2} f₁.

The ghost determinant is the inverse weight of two of these modes. The fields have (det D)^{−1/2} = √ξ/(|q|² |l·q|), which is two modes of frequency k and two of frequency k/√λ. Hence

fields: (2 + 2λ^{3/2}) f₁,  ghosts: −2λ^{3/2} f₁,  sum: 2f₁.

The statement that ghosts cancel two modes thus needs a qualification. In Lorenz gauge they cancel two thermal modes of the ordinary photon spectrum. At λ = ¼, where λ^{3/2} = 1/8, the shares are 2.25 and −0.25. In Coulomb gauge l·q = k² does not contain the frequency. The ghost determinant is then a constant per time step and belongs to the vacuum energy, and the same is true of the two field components it cancels. The separation of f into fields and ghosts depends on the gauge, and within this family the physical sum does not.

Logarithms of the determinants were summed over frequencies with 128 time steps per period. The vacuum part was removed by subtracting the free energy at T/8 with the same step, and the result was integrated over **k** and divided by f₁(1 − 8⁻⁴). These sums give field shares of 4.0006, 2.2503 and 2.0003 for λ = 1, ¼ and 0. The ghost shares are −2.0003, −0.2500 and 0, and the sum is 2.0003 in each case. The excess comes from the finite time step. Expanding 2 sinh(θ/2) = εk gives

θ/ε = k(1 − ε²k²/24 + …),

a slightly lower frequency, hence more thermal excitation and a larger share. The error should fall by a factor of four when the step is halved. For the field share at λ = 1 it falls from 0.002297 with 64 steps to 0.000574 with 128.

The cancellation also requires the right boundary condition for the ghosts. They anticommute, as electrons do, but they represent the determinant of an operator acting on α, and α is periodic. With antiperiodic ghosts the frequencies would be shifted by half a step. The numbers z_n in the product would obey z^N = −1, so that ∏(1 − yz_n) = 1 + y^N, and (5) would become [2 cosh(Nθ/2)]². The thermal part of the ghost term would then be

−2T ∫d³k/(2π)³ ln(1 + e^{−k/T}).

Expanding the logarithm gives the alternating sum

1 − 1/2⁴ + 1/3⁴ − … = (1 − 2/2⁴) Σ 1/m⁴ = (7/8) Σ 1/m⁴,

because the even terms, which make up 1/2⁴ of the full sum, must be subtracted twice. Since f₁ = −(T⁴/π²) Σ 1/m⁴, the ghost term would be +(7/4)f₁. It would add to the four field modes and give 5.75f₁ in place of 2f₁.

The two derivations start from different assumptions. The first takes as its definition of Z an integral over potentials divided by the orbit volume. The second takes as its definition a trace over states that obey Gauss's law. Their agreement supports the division by the orbit volume, which the first derivation postulates.

That division can also be made on a finite lattice without a determinant that depends on a gauge choice. Let the lattice have N_s = 108 sites and unit spacing, with one variable A on each link. Choose a tree of N_s − 1 links that connects all sites without a closed loop, and set α = 0 at one site. Going outward along the tree, each link value fixes α at one new site with coefficient ±1. The change of variables from the tree links to α is therefore triangular with determinant ±1. The integral over α is the orbit volume, and dropping it leaves an ordinary Gaussian integral over the links outside the tree.

The expected value follows by splitting A into a gradient and a part perpendicular to all gradients. Let p² be the eigenvalues of the lattice operator −∂². The perpendicular part has three components with weight p² at each p ≠ 0. It also contains the four constant fields, on which the action vanishes; these are given unit weight by an added term that is gauge invariant, because the sum of a gradient over a periodic lattice is zero. The gradient part contributes the square root of the determinant of −∂² with the row and column of the fixed site removed. The N_s determinants obtained by removing one site are equal by translation symmetry, and their sum is the product of the nonzero eigenvalues, so each is ∏p²/N_s. Without powers of 2π,

ln Z = −(3/2) Σ ln p² + ½ Σ ln p² − ½ ln N_s = −Σ ln p² − ½ ln N_s,

with sums over p ≠ 0. The factor 1/p² per momentum is again that of two modes. The tree integral gives −218.196492. The same value is obtained from this formula, from Lorenz gauge with ξ = 1 and ξ = 3, and from a randomly chosen linear gauge with ξ = 2, the last three with their ghost determinants included.

Each derivation also covers ground that the other does not. The first needs an invertible M and a condition linear in A and free of other fields. Given these, it shows that ghosts decouple with the electrons present, and it permits covariant gauges. For the free field its result, 1/[2 sinh(βk/2)]² per wavevector, expands in e^{−βk} with positive coefficients and can be read as a sum over states. The separate factors in Lorenz gauge do not count physical states: the fields include unphysical modes, and the ghosts enter as a negative number of modes. The second derivation has that interpretation from the start, but as given it treats the free field. With charges present Gauss's law becomes ∇·E = ρ, so Π_L is fixed by the charge density, and the wave functional depends on a_L through a phase set by ρ instead of being independent of it.

Both leave out the effect of the interaction on f and the free energy of the matter. At 6000 K thermally created electron–positron pairs are negligible. In atomic units the electron rest energy is c² ≈ 1.88 × 10⁴ hartree, about 9.9 × 10⁵ times T. Without other charges the pair density carries a factor e^{−c²/T}, and an excess of electrons makes the positron density smaller still.

Both also replace a sum over wavevectors by an integral, which requires a box much larger than c/T = 137.04/0.01900 ≈ 7.2 × 10³ bohr. The **k** = 0 modes of the space components A_j, set aside so far, are then unimportant. For a constant field A_j in a cubic box of side L_b, the gauge function α = 2πx_j/(eL_b) grows by 2π/e across the box, so e^{ieα} is periodic and A_j is an angle with period 2π/(eL_b). Its momentum is VΠ_j = eL_b n with integer n, and its energy is

VΠ_j²/2 = e²L_b²n²/(2V) = e²n²/(2L_b).

The number of such levels below T grows as √L_b. Their contribution to ln Z grows as ln L_b, and divided by the volume L_b³ it vanishes for a large box. A potential that is periodic in space has no net magnetic flux through the box, and sectors with such flux are not included here. In a cavity comparable in size to c/T the discrete wavevectors matter, and f = −π²T⁴/(45c³) no longer holds, although the two polarizations per nonzero wavevector of the periodic box remain.

The numerical output below lists most of the numerical values used in the two derivations.

Output of the numerical check

Output:

```
LATTICE (4, 3, 3, 3) sites: 108
ln det fermion, field a:          208.073212
ln det fermion, a gauge-shifted:  208.073212
ln det fermion, field b:          207.420249
ln|det M| linear gauge, field a:  211.173295
ln|det M| linear gauge, field b:  211.173295
nonlinear gauge coupling g:       0.3
ln|det M| nonlinear, field a:     212.660572
ln|det M| nonlinear, field b:     212.661161
ln|det M| nonlinear, zero field:  211.173295
ln|det M| nonlinear, uniform A=1: 207.004849
ln Z without powers of 2 pi:
  spanning tree, no ghosts:       -218.196492
  Lorenz, xi = 1:                 -218.196492
  Lorenz, xi = 3:                 -218.196492
  random linear gauge, xi = 2:    -218.196492
  two-polarization product:       -218.196492
ONE MOMENTUM (x,y,z,tau) = [1. 2. 2. 4.] xi = 2.0
p^2 = 25.0
gauge: det D, |M|, |M|/sqrt(xi det D)
  Lorenz      195312.50   25.000   0.040000
  Coulomb      25312.50    9.000   0.040000
  axial z       1250.00    2.000   0.040000
OSCILLATOR DETERMINANT, omega/T = 1
    8 slices: 1.084634
   32 slices: 1.086066
  continuum limit: 1.086161
THERMAL SHARES in units of f1, 128 slices
lambda: fields, ghosts, sum
  1.00    4.0006   -2.0003    2.0003
  0.25    2.2503   -0.2500    2.0003
  0.00    2.0003   -0.0000    2.0003
lambda=1 field error, 64 slices:  0.002297
lambda=1 field error, 128 slices: 0.000574
antiperiodic ghosts, share:       1.7503
antiperiodic ghosts, wrong sum:   5.7509
BLACK BODY
temperature:            6000 K
k_B T:                  0.01900087 hartree
speed of light:         137.035999 a.u.
integral x^2 ln(1-e^-x): -2.16464647
one mode f1:            -5.554527e-15 hartree/bohr^3
four field components:  -2.221811e-14 hartree/bohr^3
ghosts, Lorenz gauge:   1.110905e-14 hartree/bohr^3
total f:                -1.110905e-14 hartree/bohr^3
total f:                -0.326840 J/m^3
from Stefan-Boltzmann:  -0.326840 J/m^3
checks complete
```

Numerical values quoted here were computed with a short program.
